**The thinnest spot of a layered capacitor: what if the patches are not independent?**

**Lecturer:** Take a model capacitor with M = 500 BaTiO3 layers. Divide each layer into n = 2 × 10⁶ patches, an assumed number, and give each patch one thickness t. That makes N = Mn = 1.00 × 10⁹ patches. Each t is Gaussian with mean t₀ = 600 nm and standard deviation σ = 20 nm, both assumed. The last premise is that all N thicknesses are independent.

**Student:** That last premise is the one I don't accept. The patches of one layer may share a thickness offset. Where exactly do you use independence?

**Lecturer:** In one line. Measure the depth below the mean by u = (t₀ − t)/σ. Let φ(u) = exp(−u²/2)/√(2π) be the normal density and Q(u) = ½ erfc(u/√2) the probability that a given patch is deeper than u. Let S(u) be the probability that no patch is deeper than u. Then

S(u) = [1 − Q(u)]^N.

The power N is a product of N separate probabilities, and independence is what permits the product.

**Student:** And how does the Gumbel law come out of that?

**Lecturer:** Write ln(1 − Q) = −Q − Q²/2 − … and keep the first term, so S = exp(−NQ). At the median NQ = ln 2, and the first dropped term in ln S has size (ln 2)²/(2N) = 2.40 × 10⁻¹⁰.

For large u, Q(u) ≈ φ(u)/u. Define m by Nφ(m)/m = 1, which in logarithms reads

ln N − m²/2 − ln m − ½ ln 2π = 0.

Set b = √(2 ln N) and m = b − d. The term b²/2 cancels ln N, and to leading order bd = ln b + ½ ln 2π. Hence

m = b − (ln ln N + ln 4π)/(2b).

Now put u = m + x/b. As N grows at fixed x, ln(NQ) tends to −x, so S tends to exp(−e^(−x)). The smallest thickness therefore has, in this limit, a Gumbel distribution for minima with mode t₀ − σm and scale σ/b. Here the scale is 3.11 nm.

**Student:** Fine for independent patches. Now give each layer its own offset.

**Lecturer:** Let patch j of layer i have the thickness

t_ij = t₀ + σ[√ρ Z_i + √(1 − ρ) X_ij],

where all Z_i and X_ij are independent standard normal variables and 0 ≤ ρ < 1. Two patches in one layer then have correlation ρ, and two patches in different layers have correlation zero.

**Student:** You have also added variance, so of course the answer will change.

**Lecturer:** No variance was added. The variance of the bracket is ρ + (1 − ρ) = 1, so each single patch has the same Gaussian distribution as before. The expected number of patches deeper than u is still NQ(u). What changes is how those patches are grouped among the layers.

Fix the offset Z of one layer. A patch in it stays above the limit if X > −a, with

a(Z) = (u + √ρ Z)/√(1 − ρ).

Given Z, the patches of that layer are independent again. With the same small-Q step as before, the layer has no patch deeper than u with probability exp[−nQ(a(Z))]. Average over Z, then multiply over the M independent layers:

S(u) = { E_Z exp[−nQ(a(Z))] }^M.

**Student:** So you still use a product, but now over layers.

**Lecturer:** Yes, and the average inside the braces replaces the product over patches. Expand it for small ρ. To first order in ρ,

a = u + √ρ Z + ρu/2.

Let G(a) = exp[−nQ(a)]. Since Q′ = −φ and φ′ = −aφ, its derivatives at a = u are

G′ = nφG,
G″ = (n²φ² − nuφ)G.

With E Z = 0 and E Z² = 1, the average becomes

E_Z G = G + (ρu/2)G′ + (ρ/2)G″ = G[1 + ρn²φ²/2].

**Student:** The terms with nuφ have gone. Is that luck?

**Lecturer:** It follows from the unchanged distribution of a single patch. A term linear in n would change the expected number of deep patches, and that number is fixed at NQ. The surviving term goes as n² because it counts pairs of patches in the same layer.

Take the logarithm and multiply by M:

ln S = −NQ(u) + ρMn²φ(u)²/2.

The second term is the first correction. It is positive, so at a given depth the capacitor is more likely to have no deeper patch.

**Student:** That is backwards. I said the patches of a layer can be thin together, and you tell me the capacitor got better?

**Lecturer:** A shared offset does make it more likely that two patches of one layer are deep together. The expected number of deep patches is fixed, however, so if they gather in some layers, other layers have fewer. One deep patch already sets the minimum below the limit, and a second one in the same capacitor adds nothing to that event. Grouping therefore raises the chance of having none.

**Student:** Then tell me how far the thinnest spot moves, in nanometres.

**Lecturer:** Use the median. Let u₀ be the independent median, with NQ(u₀) = ln 2. If the median depth changes by δ, the first term of ln S changes by Nφδ, and this must cancel the correction:

Nφ(u₀)δ + ρMn²φ(u₀)²/2 = 0, so δ = −ρnφ(u₀)/2.

The median minimum thickness rises by

Δt = σρnφ(u₀)/2.

In the Gumbel variable the result is simpler. For large N, Nφ ≈ b e^(−x), and then

ln S ≈ −e^(−x) + (ρ ln N/M) e^(−2x),
Δt ≈ σρb ln 2/(2M).

The number of layers stands in the denominator: at fixed N, spreading the patches over more layers leaves fewer pairs that share an offset.

**Student:** Numbers, please.

**Lecturer:** Assume ρ = 0.01. The independent median lies at u₀ = 6.057, which is a thickness of 478.9 nm. The first correction raises it by Δt = 8.61 × 10⁻⁴ nm. The large-N form gives 8.92 × 10⁻⁴ nm. As a fraction of the Gumbel scale σ/b, the first correction is 2.77 × 10⁻⁴.

For comparison, the compiled lattice constant c of tetragonal BaTiO3 is 4.034 Å at 300 K (listed by Wikipedia). The shift in this model is smaller than that length.

**Student:** Your Gumbel formula surely isn't accurate enough to show such a shift.

**Lecturer:** It isn't. Its median depth is m − ln(ln 2)/b = 6.063, while NQ(u₀) = ln 2 gives 6.057. The difference corresponds to 0.115 nm, more than ten times the shift from correlation. That is why I found δ as a difference between two medians that both use Q itself. Subtracting a correlated result from the Gumbel formula would mix two different corrections.

**Student:** You also stopped at first order in ρ. With u₀ that large, why should the next term be small?

**Lecturer:** Let us derive it. Write q = Q(a(Z)) for the probability of a deep patch given the offset. When nq is small over the weight of the average, the logarithm for one layer is

ln E_Z exp(−nq) ≈ −nQ + ½n² Var(q).

Here Var(q) is the probability that two patches of the same layer are both deeper than u, minus Q². Plackett's identity for two standard normal variables says that the derivative of this joint probability with respect to their correlation is their joint density at the corner. Therefore

Var(q) = ∫₀^ρ exp[−u²/(1 + s)] / [2π√(1 − s²)] ds.

At s = 0 the integrand equals φ², and its slope there is u²φ². So

Var(q) = φ²[ρ + ρ²u²/2 + …].

The first term reproduces the correction we had. The second is ρu²/2 times the first, so the condition is ρu²/2 ≪ 1. A small ρ by itself does not suffice.

**Student:** And does your example satisfy it?

**Lecturer:** The ratio is ρu₀²/2 = 0.183. Solving S = ½ with the average over Z done numerically gives a shift 1.21 times the first-order one, or 0.00104 nm. The estimate 1 + ρu₀²/2 gives the factor 1.18.

**Student:** I could simply assume a stronger layer offset, say ρ = 0.1.

**Lecturer:** Then ρu₀²/2 = 1.83. That exceeds one, so the first-order formula has lost its justification. The average over Z still applies, and it gives a shift of 0.0650 nm. The first-order formula would have given 0.00861 nm. In this model even the larger shift remains below the lattice constant c.

**Student:** So independence never matters?

**Lecturer:** That doesn't follow. Let ρ go to 1. All patches of a layer then have the same thickness, and the capacitor contains M independent values instead of N:

S(u) = [1 − Q(u)]^M.

The median depth becomes 2.99, and the median minimum thickness rises by 61.3 nm compared with independent patches. That is larger than the Gumbel scale.

**Student:** What if the offset is common to the whole capacitor instead of to each layer?

**Lecturer:** Then there is one group of N patches. Replace n by N and M by 1 in the derivation. The first-order shift becomes σρNφ(u₀)/2, which is M times the earlier one. For ρ = 0.01 this is 0.431 nm.

**Student:** So I should ask which patches share an offset before I ask how strong the correlation is.

**Lecturer:** You need both. At first order, at fixed N and σ, the shift is proportional to ρ times the number of patches that share one offset. For offsets that belong to single layers, with the assumed ρ = 0.01, dropping independence raises the median thinnest spot of this model by 0.00104 nm.